**Lucky-electron probability and its main corrections**

The program evaluates \(P=\exp[-B/(qF\lambda)]\), where \(B\) is the energy to be gained, \(q\) the elementary charge, \(F\) the channel field and \(\lambda\) the mean free path. For 3.1 eV, 0.5 MV/cm and 9.2 nm, the flight is 62 nm and \(P=0.00118\). It asserts that equations of motion in a parabolic and a nonparabolic band give this flight and survival probability, and that gaps between random collision points agree within sampling error. Further assertions compare the sloping-field flight, phonon occupation, image-force lowering and tunnelling action with numerical calculations. A Monte Carlo calculation in which electrons keep most of their energy after a collision gives a fraction of 0.096 reaching 3.1 eV in an 80 nm region, about 80 times \(P\) for a parabolic band. The finite time step makes this fraction a few percent too high, and it depends strongly on the length of the region. The calculation omits phonon absorption, which would raise the fraction, and impact ionization, which would lower it. The other printed estimates change one condition at a time and are not combined.

## Verification by program

```python
"""Lucky-electron probability P = exp(-B/(q F lam)).
B: energy to gain (eV); F: uniform channel field; lam: mean free path (nm).
The electron starts at rest, and collisions are independent along its path.
The tests use equations of motion, random collision points and quadrature.
Further estimates size effects outside this model; they are not combined.
Lengths are in nm, energies in eV, fields in V/nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(2718)
barrier = 3.1
field_MV_cm = 0.5
field = field_MV_cm * 1e6 * 100 * 1e-9
lam = 9.2
flight = barrier / field
gain_per_flight = field * lam
P = np.exp(-flight / lam)
assert abs(P - 0.0012) < 0.00005

# Equation of motion: E(1+alpha E)=p^2/(2m), scaled momentum g=p/sqrt(2m).
mass_ratio = 0.26
mass = mass_ratio * const.m_e * 1e12 / const.e  # eV fs^2/nm^2


def fly(alpha):
    root_2m = np.sqrt(2 * mass)

    def energy(g):
        return 2 * g**2 / (1 + np.sqrt(1 + 4 * alpha * g**2))

    def motion(t, y):
        speed = 2 * y[0] / np.sqrt(1 + 4 * alpha * y[0]**2) / root_2m
        return [field / root_2m, speed, -y[2] * speed / lam]

    def reached(t, y):
        return energy(y[0]) - barrier
    reached.terminal = True
    result = solve_ivp(motion, (0, 1000), [0, 0, 1], events=reached,
                       rtol=1e-9, atol=1e-12)
    assert len(result.t_events[0]) == 1
    return result.t_events[0][0], result.y_events[0][0]


alpha_band = 0.5
time_parabolic, end_parabolic = fly(0.0)
time_nonparabolic, end_nonparabolic = fly(alpha_band)
for end in (end_parabolic, end_nonparabolic):
    assert abs(end[1] - flight) < 1e-5
    assert abs(end[2] / P - 1) < 1e-5

# Random collision points on a long line: count sufficiently long gaps.
number_points = 4_000_000
points = np.sort(rng.random(number_points) * number_points * lam)
gaps = np.diff(points)
gap_energy = 1.12
P_gap = np.exp(-gap_energy / gain_per_flight)
for energy, probability in ((barrier, P), (gap_energy, P_gap)):
    count = np.count_nonzero(gaps > energy / field)
    expected = number_points * probability
    assert abs(count - expected) < 5 * np.sqrt(expected)
P_sampled = np.mean(gaps > flight)
del points, gaps

# Sensitivity to the mean free path.
step = 1e-4
slope = (np.log(np.exp(-flight / (lam * (1 + step))))
         - np.log(np.exp(-flight / (lam * (1 - step))))) / (2 * step)
assert abs(slope - flight / lam) < 1e-5
P_long_path = np.exp(-flight / (1.1 * lam))

# Electrons keep their energy after a collision, except for one phonon.
# Scaled velocity u has u^2 = kinetic energy; dx = u d(tau).
phonon = 0.063
region = 80.0
number_electrons = 30000
dtau = 0.4
x = np.zeros(number_electrons)
ux = np.zeros(number_electrons)
uperp2 = np.zeros(number_electrons)
lost = np.zeros(number_electrons)
collided = np.zeros(number_electrons, dtype=bool)
hot_total = 0
hot_ballistic = 0
for iteration in range(20000):
    ux_mid = ux + field * dtau / 4
    path = np.sqrt(ux_mid**2 + uperp2) * dtau
    x += ux_mid * dtau
    ux += field * dtau / 2
    kinetic = ux**2 + uperp2
    hit = rng.random(x.size) < -np.expm1(-path / lam)
    hot = (kinetic >= barrier) & ~hit
    hot_total += np.count_nonzero(hot)
    hot_ballistic += np.count_nonzero(hot & ~collided)
    where = np.flatnonzero(hit)
    loss = np.where(kinetic[where] > phonon, phonon, 0.0)
    new_energy = kinetic[where] - loss
    cosine = rng.uniform(-1, 1, where.size)
    ux[where] = np.sqrt(new_energy) * cosine
    uperp2[where] = new_energy * (1 - cosine**2)
    lost[where] += loss
    collided[where] = True
    if iteration % 100 == 0 and x.size:
        balance = ux**2 + uperp2 + lost - field * x
        assert np.max(np.abs(balance)) < 1e-9
    keep = ~hot & (x < region)
    x, ux, uperp2 = x[keep], ux[keep], uperp2[keep]
    lost, collided = lost[keep], collided[keep]
    if x.size == 0:
        break
assert x.size == 0
expected = number_electrons * P
assert abs(hot_ballistic - expected) < 5 * np.sqrt(expected)
P_retained = hot_total / number_electrons
P_retained_error = np.sqrt(P_retained * (1 - P_retained) / number_electrons)
assert P_retained > 2 * P

# Field falling linearly with distance behind its peak.
field_length = 300.0


def energy_deficit(s):
    gained = quad(lambda z: field * (1 - z / field_length), 0, s)[0]
    return gained - barrier


flight_sloped = brentq(energy_deficit, 0, field_length)
flight_quadratic = field_length * (1 - np.sqrt(1 - 2 * flight / field_length))
assert abs(flight_sloped - flight_quadratic) < 1e-7
P_sloped = np.exp(-flight_sloped / lam)
start_field_MV_cm = field_MV_cm * (1 - flight_sloped / field_length)

# Phonon occupation from a sum over oscillator levels.
kB = const.k / const.e
room, hot_device = 300.0, 398.0


def inverse_scattering(temperature):
    levels = np.arange(500)
    weights = np.exp(-levels * phonon / (kB * temperature))
    occupation = np.sum(levels * weights) / np.sum(weights)
    value = 1 / (2 * occupation + 1)
    assert abs(value - np.tanh(phonon / (2 * kB * temperature))) < 1e-12
    return value


lam_hot = lam * inverse_scattering(hot_device) / inverse_scattering(room)
P_hot = np.exp(-flight / lam_hot)

# Image-force lowering in the oxide.
oxide_field_MV_cm = 1.0
oxide_field = oxide_field_MV_cm * 0.1
eps_si, eps_ox = 11.7, 2.15
image_factor = (eps_si - eps_ox) / (eps_si + eps_ox)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
image_strength = image_factor * coulomb / (4 * eps_ox)
lowest = minimize_scalar(lambda z: oxide_field * z + image_strength / z,
                         bounds=(0.05, 10), method="bounded",
                         options={"xatol": 1e-10})
lowering = np.sqrt(image_factor * coulomb * oxide_field / eps_ox)
assert abs(lowest.fun - lowering) < 1e-9
interlayer = 1.2
assert lowest.x < interlayer
P_image = np.exp(-(barrier - lowering) / gain_per_flight)

# WKB tunnelling through the interlayer into the high-k conduction band.
highk_barrier = 1.5
tunnel_mass = 0.42
kappa = np.sqrt(2 * tunnel_mass * const.m_e * const.e) / const.hbar * 1e-9


def action(deficit):
    remaining = max(deficit - oxide_field * interlayer, 0.0)
    return 4 * kappa * (deficit**1.5 - remaining**1.5) / (3 * oxide_field)


for deficit in (0.05, 0.5, 1.2):
    end = min(interlayer, deficit / oxide_field)
    numeric = quad(lambda z: 2 * kappa * np.sqrt(
        max(deficit - oxide_field * z, 0)), 0, end)[0]
    assert abs(numeric - action(deficit)) < 1e-7
tunnel_part = quad(lambda d: np.exp(-(barrier - d) / gain_per_flight
                                    - action(d)) / gain_per_flight,
                   0, barrier - highk_barrier, points=[0.12], limit=200)[0]
P_tunnel = P + tunnel_part
P_highk = np.exp(-highk_barrier / gain_per_flight)

# Forward start with the mean thermal kinetic energy.
thermal_energy = 1.5 * kB * room
P_thermal = np.exp(-(barrier - thermal_energy) / gain_per_flight)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Energy to gain", barrier, "eV")
show("Channel field", field_MV_cm, "MV/cm")
show("Channel field converted", field, "V/nm")
show("Mean free path", lam, "nm")
show("Required flight", flight, "nm")
show("Mean energy gained per flight", gain_per_flight, "eV")
show("Flight / mean free path", flight / lam)
show("Lucky-electron probability", P)
show("Probability in percent", 100 * P, "%")
show("One success in this many starts", 1 / P, "", 3)
show("Probability from random collision points", P_sampled, "", 3)
show("Band mass / electron mass", mass_ratio)
show("Flight time, parabolic band", time_parabolic, "fs", 3)
show("Nonparabolicity", alpha_band, "1/eV")
show("Flight time, nonparabolic band", time_nonparabolic, "fs", 3)
show("Probability, path 10% longer", P_long_path, "", 3)
show("Phonon energy", phonon, "eV")
show("Length of field region in Monte Carlo", region, "nm")
show("Electrons in Monte Carlo", number_electrons, "", 6)
show("Fraction reaching barrier, energy retained", P_retained, "", 3)
show("Its statistical standard error", P_retained_error, "", 2)
show("Ratio to lucky-electron probability", P_retained / P, "", 3)
show("Silicon gap energy", gap_energy, "eV")
show("Collision-free probability to gap energy", P_gap, "", 3)
show("Ratio of gap to barrier probability", P_gap / P, "", 3)
show("Field fall-off length L", field_length, "nm")
show("Flight in sloping field", flight_sloped, "nm", 3)
show("Field at start of sloping flight", start_field_MV_cm, "MV/cm", 3)
show("Probability in sloping field", P_sloped, "", 3)
show("Reference temperature", room, "K")
show("Raised temperature", hot_device, "K")
show("Mean free path at raised temperature", lam_hot, "nm", 3)
show("Probability at raised temperature", P_hot, "", 3)
show("Oxide field", oxide_field_MV_cm, "MV/cm")
show("Silicon electronic permittivity", eps_si)
show("Oxide electronic permittivity", eps_ox)
show("Image factor", image_factor, "", 3)
show("Image-force lowering", lowering, "eV", 3)
show("Position of barrier maximum", lowest.x, "nm", 3)
show("Probability with image lowering", P_image, "", 3)
show("SiO2 interlayer thickness", interlayer, "nm")
show("Tunnelling mass / electron mass", tunnel_mass)
show("HfO2 barrier", highk_barrier, "eV")
show("Probability with WKB tunnelling, reflection ignored", P_tunnel, "", 3)
show("Tunnelling addition / original probability", tunnel_part / P, "", 3)
show("Probability for HfO2 barrier alone", P_highk, "", 3)
show("Mean thermal starting energy", thermal_energy, "eV", 3)
show("Probability with forward thermal start", P_thermal, "", 3)
print("all assertions hold")
```

Output:

```
Energy to gain: 3.1 eV
Channel field: 0.5 MV/cm
Channel field converted: 0.05 V/nm
Mean free path: 9.2 nm
Required flight: 62 nm
Mean energy gained per flight: 0.46 eV
Flight / mean free path: 6.739
Lucky-electron probability: 0.001184
Probability in percent: 0.1184 %
One success in this many starts: 845
Probability from random collision points: 0.00116
Band mass / electron mass: 0.26
Flight time, parabolic band: 60.5 fs
Nonparabolicity: 0.5 1/eV
Flight time, nonparabolic band: 96.7 fs
Probability, path 10% longer: 0.00218
Phonon energy: 0.063 eV
Length of field region in Monte Carlo: 80 nm
Electrons in Monte Carlo: 30000
Fraction reaching barrier, energy retained: 0.0956
Its statistical standard error: 0.0017
Ratio to lucky-electron probability: 80.7
Silicon gap energy: 1.12 eV
Collision-free probability to gap energy: 0.0876
Ratio of gap to barrier probability: 74
Field fall-off length L: 300 nm
Flight in sloping field: 70.2 nm
Field at start of sloping flight: 0.383 MV/cm
Probability in sloping field: 0.000485
Reference temperature: 300 K
Raised temperature: 398 K
Mean free path at raised temperature: 7.95 nm
Probability at raised temperature: 0.00041
Oxide field: 1 MV/cm
Silicon electronic permittivity: 11.7
Oxide electronic permittivity: 2.15
Image factor: 0.69
Image-force lowering: 0.215 eV
Position of barrier maximum: 1.07 nm
Probability with image lowering: 0.00189
SiO2 interlayer thickness: 1.2 nm
Tunnelling mass / electron mass: 0.42
HfO2 barrier: 1.5 eV
Probability with WKB tunnelling, reflection ignored: 0.00144
Tunnelling addition / original probability: 0.214
Probability for HfO2 barrier alone: 0.0384
Mean thermal starting energy: 0.0388 eV
Probability with forward thermal start: 0.00129
all assertions hold
```
